# Thermal-Field Emission Through a Triangular Barrier from the Saddle-Point Energy: verification in Python

```python
"""Thermal-field emission through a triangular barrier V(x) = phi - e F x.
Result under test: the current density is
  J = [e m (kT)^2/(2 pi^2 hbar^3)] sqrt(4 pi u_s/kT) exp(-phi/kT + C),
  C = (hbar e F)^2/(24 m (kT)^3),  u_s = (hbar e F)^2/(8 m (kT)^2) = 3 C kT.
phi: barrier above the Fermi level (energy zero), F: field, m: insulator mass,
W: energy of normal motion in the barrier, u = phi - W: depth below the top,
u_s: depth at which emission peaks.  Working units: eV, nm, V/nm, A/cm^2.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid, cumulative_trapezoid
from scipy.optimize import minimize_scalar
from scipy.special import airy, expit

H = sc.hbar**2 / (sc.m_e * sc.e) * 1e18          # hbar^2/m0 in eV nm^2
KB = sc.k / sc.e                                 # eV/K
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9  # e^2/(4 pi eps0), eV nm

# Rough typical inputs for a thick TiN/HfO2 capacitor film
phi, mass, field, temp, thickness = 2.0, 0.15, 0.15, 425.0, 15.0
eps_optical, gap, band_depth = 4.0, 5.7, 5.0
breakdown_field, trap_mobility = 0.4, 1.0        # V/nm, cm^2/(V s)
kT = KB * temp
W = np.linspace(-4.0, 4.0, 8001)


def depth_peak(F, kt, m=mass):
    return H * F**2 / (8 * m * kt**2)


def exponent_gain(F, kt, m=mass):
    return H * F**2 / (24 * m * kt**3)


def prefactor(m=mass):
    """e m/(2 pi^2 hbar^3) in A/(cm^2 eV^2)."""
    return sc.e * m * sc.m_e * sc.e**2 / (2 * np.pi**2 * sc.hbar**3) * 1e-4


def closed_current(F, kt):
    us = depth_peak(F, kt)
    return (prefactor() * kt**2 * np.sqrt(4 * np.pi * us / kt)
            * np.exp(-phi / kt + exponent_gain(F, kt)))


def triangle_action(u, F, m=mass):
    return 4 * np.sqrt(2 * m / H) / (3 * F) * np.maximum(u, 0)**1.5


def integrate_current(D, kt, m=mass, bias=None):
    supply = np.logaddexp(0, -W / kt)
    if bias is not None:                         # subtract the return flow
        supply = supply - np.logaddexp(0, -(W + bias) / kt)
    return prefactor(m) * kt * trapezoid(supply * D, W)


def numeric_current(F, kt, barrier=phi, m=mass):
    D = np.exp(-triangle_action(barrier - W, F, m))
    return integrate_current(D, kt, m)


def action_by_quadrature(u, F):
    """Twice the integral of the decay constant up to the exit point."""
    kappa = lambda x: np.sqrt(max(2 * mass * (u - F * x) / H, 0.0))
    return 2 * quad(kappa, 0, u / F, epsabs=1e-11, epsrel=1e-11)[0]


us = depth_peak(field, kT)
C = exponent_gain(field, kT)
Ws = phi - us
width = np.sqrt(2 * kT * us)

# Barrier action from its definition
for u in (0.3, 1.0, 2.0):
    assert np.isclose(action_by_quadrature(u, field),
                      triangle_action(u, field), rtol=1e-6)

# Supply: sum of the Fermi function over parallel wave vectors
for w in (-0.1, 0.05, 0.5):
    occupied = lambda k: k / (2 * np.pi) * expit(-(w + H*k*k/(2*mass)) / kT)
    direct = quad(occupied, 0, 3, epsabs=1e-15, epsrel=1e-10, limit=200)[0]
    formula = mass * kT / (2 * np.pi * H) * np.log1p(np.exp(-w / kT))
    assert np.isclose(direct, formula, rtol=1e-6)

# Peak position, height and curvature from the quadrature action
g = lambda u: -(phi - u) / kT - action_by_quadrature(u, field)
best = minimize_scalar(lambda u: -g(u), bounds=(0.05, 3.0), method="bounded",
                       options={"xatol": 1e-7})
assert abs(best.x - us) < 1e-3
assert abs(-best.fun - (-phi / kT + C)) < 1e-5
step = 0.02
curvature = (g(us + step) - 2 * g(us) + g(us - step)) / step**2
assert np.isclose(curvature, -1 / (2 * kT * us), rtol=2e-3)

# Full current with Fermi statistics against the closed result
J_closed = closed_current(field, kT)
J_num = numeric_current(field, kT)
assert abs(J_closed / J_num - 1) < 0.01

# Root-mean-square spread of the emitted normal energies
weight = np.logaddexp(0, -W / kT) * np.exp(-triangle_action(phi - W, field))
mean_W = trapezoid(W * weight, W) / trapezoid(weight, W)
spread = np.sqrt(trapezoid((W - mean_W)**2 * weight, W) / trapezoid(weight, W))
assert np.isclose(spread, width, rtol=0.03)

# First correction to the Gaussian integral, at large C
F_big = field * np.sqrt(40 / C)
us_big = depth_peak(F_big, kT)
u_grid = np.linspace(0, 5 * us_big, 40001)
tail = np.exp(u_grid / kT - triangle_action(u_grid, F_big) - 40)
gauss_ratio = trapezoid(tail, u_grid) / np.sqrt(4 * np.pi * kT * us_big)
scaled_correction = (1 - gauss_ratio) * 36 * 40
assert abs(scaled_correction - 1) < 0.05

# Drop of the exponent between its peak and the Fermi level
tF = np.sqrt(phi / us) - 1
fermi_drop = C * (3 * tF**2 + 2 * tF**3)
assert abs(fermi_drop - (g(us) - g(phi))) < 1e-5

# Activation energy and field slope by finite differences of the full current
k1, k2 = KB * (temp - 1), KB * (temp + 1)
activation = -(np.log(numeric_current(field, k1) / numeric_current(field, k2))
               / (1 / k1 - 1 / k2))
assert abs(activation - (Ws + kT / 2)) < 0.006
f1, f2 = 0.99 * field, 1.01 * field
slope = (np.log(numeric_current(f2, kT) / f2)
         - np.log(numeric_current(f1, kT) / f1)) / (f2**2 - f1**2) * field**2
assert np.isclose(slope, C, rtol=0.01)

# Thermal density at the ramp point of height phi, summed over Airy states
alpha = (2 * mass * field / H)**(1 / 3)          # 1/nm
s = np.linspace(-10, 40, 50001)
ramp = alpha * trapezoid(np.exp(field / alpha / kT * s) * airy(s)[0]**2, s)
free = np.sqrt(mass * kT / (2 * np.pi * H))
ramp_gain = np.log(ramp / free)
assert abs(ramp_gain - C) < 1e-5

# Limiting mechanisms at the same field
J_thermionic = prefactor() * kT**2 * np.exp(-phi / kT)
over = W >= phi - 1e-9
J_over = prefactor() * kT * trapezoid(np.logaddexp(0, -W[over]/kT), W[over])
assert np.isclose(J_thermionic, J_over, rtol=1e-3)
J_cold = prefactor() * trapezoid(
    np.maximum(-W, 0) * np.exp(-triangle_action(phi - W, field)), W)
assert J_num > J_thermionic and J_num > J_cold

# Exact transmission with wave matching at the electrode (electron mass m0)
sa = alpha * (phi - W) / field
Ai, Aip, Bi, Bip = airy(sa)
k_el = np.sqrt(2 * (W + band_depth) / H)
incident = 0.5 * ((Bi + 1j*Ai) - alpha*(Bip + 1j*Aip) / (1j * k_el * mass))
D_exact = alpha / (np.pi * mass) / (k_el * np.abs(incident)**2)
assert D_exact.max() <= 1 + 1e-9
i = np.argmin(abs(W - Ws))
v_el, v_in = k_el[i], np.sqrt(2 * mass * (phi - W[i]) / H) / mass
match = D_exact[i] * np.exp(triangle_action(phi - W[i], field))
assert np.isclose(match, 4 * v_el * v_in / (v_el**2 + v_in**2), rtol=0.05)
ratio_match = integrate_current(D_exact, kT) / J_num


def image_transmission(eps):
    """WKB with V = phi - eFx - e^2/(16 pi eps0 eps x); unity above the top."""
    a = COULOMB / (4 * eps)
    u = phi - W
    below = u > np.sqrt(4 * a * field)
    ub = u[below][:, None]
    radius = np.sqrt(ub**2 - 4 * a * field) / (2 * field)
    nodes, wts = np.polynomial.legendre.leggauss(200)
    th = nodes * np.pi / 2
    x = ub / (2 * field) + radius * np.sin(th)
    f = radius**2 * np.cos(th)**2 * np.sqrt(2 * mass * field / (H * x))
    D = np.ones_like(W)
    D[below] = np.exp(-2 * (f @ wts) * np.pi / 2)
    return D


assert np.isclose(integrate_current(image_transmission(4e6), kT), J_num,
                  rtol=1e-3)
ratio_image = integrate_current(image_transmission(eps_optical), kT) / J_num
lowering = np.sqrt(COULOMB * field / eps_optical)


def two_band_current(Eg):
    u = np.linspace(0, phi + 4, 60001)
    kap = np.sqrt(np.maximum(2 * mass * u * (1 - u / Eg) / H, 0))
    act = 2 / field * cumulative_trapezoid(kap, u, initial=0)
    return integrate_current(np.exp(-np.interp(phi - W, u, act)), kT)


assert np.isclose(two_band_current(1e7), J_num, rtol=1e-3)
ratio_band = two_band_current(gap) / J_num


def film_current(d):
    u = phi - W
    act = triangle_action(u, field) - triangle_action(u - field * d, field)
    return integrate_current(np.exp(-act), kT, bias=field * d)


assert np.isclose(film_current(60.0), J_num, rtol=1e-6)
ratio_film, ratio_thin = film_current(thickness)/J_num, film_current(3.0)/J_num
ratio_phi = numeric_current(field, kT, barrier=phi - 0.1) / J_num
ratio_mass = numeric_current(field, kT, m=0.12) / J_num

# Poole-Frenkel current equal to J_num: required trap depth, if the Fermi level
# lies at the trap level and the band mass equals the tunnelling mass
Nc = 2 * (mass * kT / (2 * np.pi * H))**1.5 * 1e21          # cm^-3
drift = sc.e * trap_mobility * Nc * field * 1e7             # A/cm^2
trap_depth = kT * np.log(drift / J_num) + 2 * lowering

# Field scan: the closed result must fail once the peak passes the Fermi level
scan = [(F, phi - depth_peak(F, kT),
         closed_current(F, kT) / numeric_current(F, kT))
        for F in (0.05, 0.10, 0.15, 0.20, 0.30)]
assert abs(scan[1][2] - 1) < 0.03 and scan[-1][1] < 0 and scan[-1][2] > 10

print(f"Barrier height phi: {phi:.2f} eV")
print(f"Insulator mass: {mass:.2f} m0")
print(f"Field: {field*10:.2f} MV/cm")
print(f"Temperature: {temp:.0f} K")
print(f"Thermal energy kT: {kT:.5f} eV")
print(f"Film thickness: {thickness:.1f} nm")
print(f"Peak depth below barrier top u_s: {us:.4f} eV")
print(f"Peak energy above Fermi level W_s: {Ws:.4f} eV")
print(f"Predicted energy width (std. dev.): {width:.4f} eV")
print(f"Width from full integral: {spread:.4f} eV")
print(f"Tunnelling distance at peak: {us/field:.2f} nm")
print(f"Tunnelling distance at Fermi level: {phi/field:.2f} nm")
print(f"phi/kT: {phi/kT:.3f}")
print(f"Field term C: {C:.4f}")
print(f"Total exponent -phi/kT + C: {-phi/kT + C:.3f}")
print(f"Barrier action at peak: {triangle_action(us, field):.3f}")
print(f"Airy-state thermal density, log gain: {ramp_gain:.4f}")
print(f"Exponent drop from peak to Fermi level: {fermi_drop:.3f}")
print(f"Gaussian correction 1/(36C): {100/(36*C):.3f} %")
print(f"Scaled Gaussian correction at C=40 (limit 1): {scaled_correction:.4f}")
print(f"Prefactor e m (kT)^2/(2 pi^2 hbar^3): {prefactor()*kT**2:.4e} A/cm2")
print(f"Factor sqrt(4 pi u_s/kT): {np.sqrt(4*np.pi*us/kT):.3f}")
print(f"J, closed result: {J_closed:.4e} A/cm2")
print(f"J, full integral: {J_num:.4e} A/cm2")
print(f"J, thermionic only: {J_thermionic:.3e} A/cm2")
print(f"J, zero-temperature field emission: {J_cold:.3e} A/cm2")
print(f"Activation energy, full integral: {activation:.4f} eV")
print(f"Activation energy, W_s + kT/2: {Ws + kT/2:.4f} eV")
print(f"F^2 d ln(J/F)/d(F^2), full integral: {slope:.4f}")
for F, w, r in scan:
    print(f"Scan {F*10:.1f} MV/cm: W_s = {w:.3f} eV, closed/full = {r:.4g}")
print(f"Electrode band depth used: {band_depth:.1f} eV")
print(f"Current factor, exact wave matching: {ratio_match:.3f}")
print(f"Optical permittivity used: {eps_optical:.1f}")
print(f"Image-force lowering of barrier top: {lowering:.3f} eV")
print(f"Current factor, image force: {ratio_image:.2f}")
print(f"Band gap used: {gap:.1f} eV")
print(f"Current factor, two-band dispersion: {ratio_band:.2f}")
print(f"Current factor, {thickness:.0f} nm film: {ratio_film:.4f}")
print(f"Current factor, 3 nm film at same field: {ratio_thin:.2e}")
print(f"Current factor, barrier lower by 0.1 eV: {ratio_phi:.2f}")
print(f"Current factor, mass 0.12 m0: {ratio_mass:.2f}")
print(f"Rough breakdown field used: {breakdown_field*10:.1f} MV/cm")
print(f"Field / breakdown field: {field/breakdown_field:.3f}")
print(f"Trap-conduction mobility used: {trap_mobility:.1f} cm2/Vs")
print(f"Band density of states: {Nc:.3e} cm^-3")
print(f"Trap depth for equal Poole-Frenkel current: {trap_depth:.3f} eV")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Barrier height phi: 2.00 eV
Insulator mass: 0.15 m0
Field: 1.50 MV/cm
Temperature: 425 K
Thermal energy kT: 0.03662 eV
Film thickness: 15.0 nm
Peak depth below barrier top u_s: 1.0652 eV
Peak energy above Fermi level W_s: 0.9348 eV
Predicted energy width (std. dev.): 0.2793 eV
Width from full integral: 0.2767 eV
Tunnelling distance at peak: 7.10 nm
Tunnelling distance at Fermi level: 13.33 nm
phi/kT: 54.609
Field term C: 9.6950
Total exponent -phi/kT + C: -44.915
Barrier action at peak: 19.390
Airy-state thermal density, log gain: 9.6950
Exponent drop from peak to Fermi level: 4.971
Gaussian correction 1/(36C): 0.287 %
Scaled Gaussian correction at C=40 (limit 1): 1.0126
Prefactor e m (kT)^2/(2 pi^2 hbar^3): 3.2559e+06 A/cm2
Factor sqrt(4 pi u_s/kT): 19.118
J, closed result: 1.9409e-12 A/cm2
J, full integral: 1.9334e-12 A/cm2
J, thermionic only: 6.253e-18 A/cm2
J, zero-temperature field emission: 3.677e-16 A/cm2
Activation energy, full integral: 0.9536 eV
Activation energy, W_s + kT/2: 0.9531 eV
F^2 d ln(J/F)/d(F^2), full integral: 9.6848
Scan 0.5 MV/cm: W_s = 1.882 eV, closed/full = 1.02
Scan 1.0 MV/cm: W_s = 1.527 eV, closed/full = 1.008
Scan 1.5 MV/cm: W_s = 0.935 eV, closed/full = 1.004
Scan 2.0 MV/cm: W_s = 0.106 eV, closed/full = 1.581
Scan 3.0 MV/cm: W_s = -2.261 eV, closed/full = 6.631e+04
Electrode band depth used: 5.0 eV
Current factor, exact wave matching: 1.974
Optical permittivity used: 4.0
Image-force lowering of barrier top: 0.232 eV
Current factor, image force: 4.20
Band gap used: 5.7 eV
Current factor, two-band dispersion: 6.23
Current factor, 15 nm film: 1.0000
Current factor, 3 nm film at same field: 8.35e+12
Current factor, barrier lower by 0.1 eV: 15.32
Current factor, mass 0.12 m0: 9.92
Rough breakdown field used: 4.0 MV/cm
Field / breakdown field: 0.375
Trap-conduction mobility used: 1.0 cm2/Vs
Band density of states: 2.458e+18 cm^-3
Trap depth for equal Poole-Frenkel current: 1.939 eV
ALL CHECKS PASSED
```
